**Binding threshold of one attractive site on a simple-cubic lattice**

The program tests the statement that a site lowered by U on a lattice with nearest-neighbour hopping energy t binds an electron only when U exceeds Uc = 1/g(0), where g(D) is the Brillouin-zone average of 1/(band energy + 6t + D) and D is the binding energy below the band bottom. Quadrature gives g(0) = 0.252731/t and Uc = 3.957 t, and the program asserts agreement with extrapolated direct zone sums. It diagonalizes a finite walled lattice and asserts that the lowest level lies above the band bottom at U = 3.9 t and below it at U = 4.1 t. Further assertions compare the binding energy, defect weight and nearby amplitudes with sparse diagonalization of a periodic lattice, and test the quadratic threshold law close to Uc. For t = 0.5 eV and U = 2.5 eV the output shows a critical depth of 1.98 eV and a binding energy of 0.200 eV. It also sizes neglected effects: lowered neighbours, lattice relaxation, a Coulomb tail, an electric field and temperature. Of the two changes to the neutral defect, relaxation with an assumed energy of 0.5 eV is the larger, raising the binding energy to 0.472 eV.

## Program and output

```python
"""One attractive site on a simple-cubic lattice: when does it bind?

H = -t * (nearest-neighbour hopping) - U |0><0|, with t > 0 and U > 0.
Result under test: a bound state exists only for U > Uc = 1/g(0), about 3.96 t,
where g(D) is the Brillouin-zone average of 1/(band energy + 6t + D)
and D is the binding energy measured down from the band bottom at -6t.
Lattice quantities are in units of t; the example converts them to eV.
"""
import numpy as np
from scipy import sparse
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse.linalg import eigsh

# Quadrature over the triangle 0 < ky < kx < pi, with ky = u*kx and kx = pi*z^2.
node, weight = np.polynomial.legendre.leggauss(160)
z, wz = (node + 1) / 2, weight / 2
node, weight = np.polynomial.legendre.leggauss(40)
u, wu = (node + 1) / 2, weight / 2
KX = (np.pi * z**2)[:, None]
KY = KX * u[None, :]
PLANE = 4 * np.sin(KX / 2)**2 + 4 * np.sin(KY / 2)**2
WEIGHT = (2 / np.pi**2) * (wz * 2 * np.pi * z)[:, None] * wu[None, :] * KX


def green(binding, n=0):
    """Lattice Green function between sites n steps apart on an axis."""
    low = PLANE + binding
    q = 2 * np.arcsinh(np.sqrt(low) / 2)
    return np.sum(WEIGHT * np.exp(-n * q) / np.sqrt(low * (low + 4)))


def norm_integral(binding):
    """Zone average of 1/(band energy + 6 + binding)^2."""
    low = PLANE + binding
    return np.sum(WEIGHT * (low + 2) / (low * (low + 4))**1.5)


def binding_energy(depth):
    return brentq(lambda d: depth * green(d) - 1, 0, depth, xtol=1e-14)


def site_weight(depth, binding):
    return 1 / (depth**2 * norm_integral(binding))


def band_mesh(size):
    """Band energies on a mesh that avoids k = 0."""
    c = -2 * np.cos(2 * np.pi * (np.arange(size) + 0.5) / size)
    return c[:, None, None] + c[None, :, None] + c[None, None, :]


def diagonalize(size, depth, shell=0.0, periodic=True, count=1):
    """Lowest levels and ground state of a finite real-space lattice."""
    chain = np.diag(-np.ones(size - 1), 1)
    chain = chain + chain.T
    if periodic:
        chain[0, -1] = chain[-1, 0] = -1
    c, one = sparse.csr_matrix(chain), sparse.identity(size, format="csr")
    h = (sparse.kron(sparse.kron(c, one), one)
         + sparse.kron(sparse.kron(one, c), one)
         + sparse.kron(sparse.kron(one, one), c))
    v = np.zeros((size, size, size))
    j = size // 2
    v[j, j, j] = -depth
    for s in (-1, 1):
        v[j + s, j, j] = v[j, j + s, j] = v[j, j, j + s] = -shell
    h = (h + sparse.diags(v.ravel())).tocsr()
    start = np.random.default_rng(1).random(size**3)
    values, vectors = eigsh(h, k=count, which="SA", v0=start, ncv=40, tol=1e-10)
    order = np.argsort(values)
    return values[order], vectors[:, order[0]].reshape(size, size, size)


# Green function at the band bottom against the defining zone sum.
g_edge = green(0.0)
u_crit = 1 / g_edge
mesh_small, mesh_large = band_mesh(60), band_mesh(120)
sum_small = np.mean(1 / (mesh_small + 6))
sum_large = np.mean(1 / (mesh_large + 6))
sum_limit = 2 * sum_large - sum_small   # removes the 1/size error
assert abs(sum_limit - g_edge) < 1e-5   # the next mesh error is of order size^-3
assert abs(np.mean(1 / (mesh_small + 6.5)) - green(0.5)) < 1e-9
assert abs(np.mean(1 / (mesh_small + 6.5)**2) - norm_integral(0.5)) < 1e-8

# In a walled box the level is above the band bottom at 3.9 t, below it at 4.1 t.
box_below = diagonalize(27, 3.9, periodic=False)[0][0]
box_above = diagonalize(27, 4.1, periodic=False)[0][0]
assert 3.9 < u_crit < 4.1
assert box_below > -6 and box_above < -6

# Inside the band the norm grows without limit as the cutoff eta shrinks.
for energy in (-4.0, -2.0, 1.0):
    coarse, fine = (np.mean(1 / ((mesh_large - energy)**2 + eta**2))
                    for eta in (0.3, 0.15))
    assert fine / coarse > 1.7

# Threshold behaviour of the energy and of the norm.
law = lambda depth: (4 * np.pi * (1 / u_crit - 1 / depth))**2
near = 1.001 * u_crit
law_ratio = binding_energy(near) / law(near)
assert abs(law_ratio - 1) < 0.01
assert abs(norm_integral(1e-5) * 8 * np.pi * np.sqrt(1e-5) - 1) < 0.02

# Worked example: illustrative values for a neutral trap, not a real material.
hartree = physical_constants["Hartree energy in eV"][0]
bohr = physical_constants["Bohr radius"][0] * 1e10
t_ev, a_ang, u_ev = 0.5, 4.0, 2.5
depth = u_ev / t_ev
bind = binding_energy(depth)
p0 = site_weight(depth, bind)
neighbour = (6 + bind - depth) / 6
kappa = np.arccosh(1 + bind / 2)
levels, psi = diagonalize(24, depth, count=2)
assert abs(-6 - levels[0] - bind) < 1e-6
assert levels[1] > -6 - 1e-8            # only one level leaves the band
assert abs(psi[12, 12, 12]**2 - p0) < 1e-5
assert abs(psi[13, 12, 12] / psi[12, 12, 12] - neighbour) < 1e-5
assert abs(psi[15, 12, 12] / psi[12, 12, 12] - depth * green(bind, 3)) < 1e-5
decay = 31 * green(bind, 31) / (30 * green(bind, 30))
assert abs(decay / np.exp(-kappa) - 1) < 5e-3   # corrections fall as 1/n^2

# Neglected effect: the six neighbours are lowered too.
shell_ev = 0.1
shell = shell_ev / t_ev


def shell_determinant(d):
    g0, g1 = green(d), green(d, 1)
    return ((1 - depth * g0) * (1 - shell * (6 + d) * g1)
            - 6 * depth * shell * g1**2)


shell_bind = brentq(shell_determinant, 0, depth + 6 * shell)
shell_level = diagonalize(24, depth, shell)[0][0]
assert abs(-6 - shell_level - shell_bind) < 1e-6
g1_edge = green(0.0, 1)
factor = 1 - 6 * shell * g1_edge
shell_crit = factor / (g_edge * factor + 6 * shell * g1_edge**2)

# Neglected effect: lattice relaxation at the defect site.
relax_ev = 0.5
relax = relax_ev / t_ev
gain = lambda d: d - (1 / green(d) - depth)**2 / (4 * relax)
upper = binding_energy(depth + 2 * relax)
best = minimize_scalar(lambda d: -gain(d), bounds=(bind, upper),
                       method="bounded", options={"xatol": 1e-9})
relaxed_bind = gain(best.x)
relaxed_shift = 1 / green(best.x) - depth
weight_now = p0
for _ in range(10):
    level, state = diagonalize(20, depth + 2 * relax * weight_now)
    shift_used = 2 * relax * weight_now
    weight_now = state[10, 10, 10]**2
box_gain = -6 - level[0] - shift_used**2 / (4 * relax)
assert abs(box_gain - relaxed_bind) < 1e-5
assert abs(relaxed_shift - 2 * relax * weight_now) < 1e-3

needed = lambda d: 1 / green(d) - 2 * np.sqrt(relax * d)
lowest = minimize_scalar(needed, bounds=(1e-4, 5), method="bounded")
relaxed_crit = lowest.fun
assert relaxed_crit <= min(needed(d) for d in np.linspace(1e-4, 5, 200)) + 1e-6


def box_relaxed_gain(site_depth, shift):
    energy = diagonalize(20, site_depth + shift)[0][0]
    return -6 - energy - shift**2 / (4 * relax)


best_shift = 2 * np.sqrt(relax * lowest.x)
assert box_relaxed_gain(relaxed_crit + 0.05, best_shift) > 0
for shift in (0.8, 1.1, best_shift, 1.8):
    assert box_relaxed_gain(relaxed_crit - 0.05, shift) < 0

# Neglected effect: Coulomb tail of a defect with charge +1.
# Continuum (effective-mass) estimate in atomic units.
t_au, a_au = t_ev / hartree, a_ang / bohr
mass = 1 / (2 * t_au * a_au**2)
permittivity = 10.0
coulomb = mass / (2 * permittivity**2)
step = 0.1
r = step * np.arange(1, 5001)
radial = eigh_tridiagonal(1 / (mass * step**2) - 1 / (permittivity * r),
                          np.full(r.size - 1, -1 / (2 * mass * step**2)),
                          eigvals_only=True, select="i", select_range=(0, 0))[0]
assert abs(-radial / coulomb - 1) < 1e-3

# Neglected effect: tunnelling out of the trap in an applied field.
field_mv_cm = 1.0
field = field_mv_cm * 1e8 / physical_constants["atomic unit of electric field"][0]
bind_au = bind * t_au
exponent = 4 * np.sqrt(2 * mass) * bind_au**1.5 / (3 * field)
barrier = bind_au / field
lattice_exponent = 2 * quad(
    lambda x: np.arccosh(1 + (bind_au - field * x) / (2 * t_au)) / a_au,
    0, barrier)[0]
assert abs(exponent / lattice_exponent - 1) < 0.05  # band is not quite parabolic

# Neglected effect: thermal release.
temperature = 300.0
kt_ev = physical_constants["Boltzmann constant in eV/K"][0] * temperature
kt_au = kt_ev / hartree
states = (mass * kt_au / (2 * np.pi))**1.5
k_line = 2 * np.pi * (np.arange(2000) + 0.5) / 2000
line_sum = np.mean(np.exp(-2 * (1 - np.cos(k_line)) * t_ev / kt_ev))
assert abs(states * a_au**3 / line_sum**3 - 1) < 0.03  # non-parabolic band
half_density = states * np.exp(-bind * t_ev / kt_ev) / (bohr * 1e-8)**3

print("THRESHOLD (t = hopping energy)")
print(f"g(0) by quadrature = {g_edge:.7f} 1/t")
print(f"zone sum, 60^3 points = {sum_small:.7f} 1/t")
print(f"zone sum, 120^3 points = {sum_large:.7f} 1/t")
print(f"zone sum, extrapolated = {sum_limit:.7f} 1/t")
print(f"critical depth Uc = {u_crit:.5f} t")
print(f"27^3 box, U=3.9t: level + 6t = {box_below + 6:.5f} t")
print(f"27^3 box, U=4.1t: level + 6t = {box_above + 6:.5f} t")
print(f"exact/threshold-law binding at 1.001 Uc = {law_ratio:.5f}")
print("BINDING AGAINST DEPTH")
for value in (4.0, 4.5, 5.0, 6.0, 8.0):
    d = binding_energy(value)
    print(f"U={value:.1f} t: D={d:.5f} t, law={law(value):.5f} t, "
          f"p0={site_weight(value, d):.4f}")
print("EXAMPLE")
print(f"hopping t = {t_ev:.2f} eV")
print(f"lattice constant a = {a_ang:.2f} angstrom")
print(f"defect depth U = {u_ev:.2f} eV")
print(f"U/t = {depth:.3f}")
print(f"band width 12t = {12 * t_ev:.2f} eV")
print(f"effective mass = {mass:.4f} electron masses")
print(f"critical depth = {u_crit * t_ev:.4f} eV")
print(f"critical depth = {u_crit * t_au:.5f} hartree")
print(f"g at the bound level = {green(bind) / t_ev:.5f} 1/eV")
print(f"binding energy = {bind * t_ev:.4f} eV")
print(f"binding energy = {bind * t_au:.6f} hartree")
print(f"24^3 lattice binding energy = {(-6 - levels[0]) * t_ev:.4f} eV")
print(f"threshold-law binding energy = {law(depth) * t_ev:.4f} eV")
print(f"weight on defect p0 = {p0:.4f}")
print(f"neighbour amplitude ratio = {neighbour:.4f}")
print(f"weight on six neighbours = {6 * neighbour**2 * p0:.4f}")
print(f"amplitude decay length = {a_ang / kappa:.3f} angstrom")
print("NEGLECTED EFFECTS")
print(f"neighbour lowering = {shell_ev:.2f} eV")
print(f"  critical depth with it = {shell_crit * t_ev:.4f} eV")
print(f"  binding energy with it = {shell_bind * t_ev:.4f} eV")
print(f"relaxation energy R = {relax_ev:.2f} eV")
print(f"  critical depth with it = {relaxed_crit * t_ev:.4f} eV")
print(f"  binding energy with it = {relaxed_bind * t_ev:.4f} eV")
print(f"  site deepening q = {relaxed_shift * t_ev:.4f} eV")
print(f"relative permittivity = {permittivity:.1f}")
print(f"  Coulomb-tail binding, continuum = {coulomb * hartree:.4f} eV")
print(f"applied field = {field_mv_cm:.1f} MV/cm")
print(f"  barrier length = {barrier * bohr:.2f} angstrom")
print(f"  tunnelling exponent, parabolic = {exponent:.3f}")
print(f"  tunnelling exponent, lattice = {lattice_exponent:.3f}")
print(f"temperature = {temperature:.0f} K")
print(f"  thermal energy kT = {kt_ev:.5f} eV")
print(f"  half-filling electron density = {half_density:.3e} cm^-3")
print("all assertions hold")
```

It prints:

```
THRESHOLD (t = hopping energy)
g(0) by quadrature = 0.2527310 1/t
zone sum, 60^3 points = 0.2504127 1/t
zone sum, 120^3 points = 0.2515721 1/t
zone sum, extrapolated = 0.2527314 1/t
critical depth Uc = 3.95678 t
27^3 box, U=3.9t: level + 6t = 0.01433 t
27^3 box, U=4.1t: level + 6t = -0.01024 t
exact/threshold-law binding at 1.001 Uc = 0.99903
BINDING AGAINST DEPTH
U=4.0 t: D=0.00117 t, law=0.00118 t, p0=0.0531
U=4.5 t: D=0.13611 t, law=0.14698 t, p0=0.4315
U=5.0 t: D=0.40079 t, law=0.43909 t, p0=0.6086
U=6.0 t: D=1.10392 t, law=1.16968 t, p0=0.7730
U=8.0 t: D=2.78962 t, law=2.57639 t, p0=0.8902
EXAMPLE
hopping t = 0.50 eV
lattice constant a = 4.00 angstrom
defect depth U = 2.50 eV
U/t = 5.000
band width 12t = 6.00 eV
effective mass = 0.4762 electron masses
critical depth = 1.9784 eV
critical depth = 0.07270 hartree
g at the bound level = 0.40000 1/eV
binding energy = 0.2004 eV
binding energy = 0.007364 hartree
24^3 lattice binding energy = 0.2004 eV
threshold-law binding energy = 0.2195 eV
weight on defect p0 = 0.6086
neighbour amplitude ratio = 0.2335
weight on six neighbours = 0.1990
amplitude decay length = 6.421 angstrom
NEGLECTED EFFECTS
neighbour lowering = 0.10 eV
  critical depth with it = 1.9037 eV
  binding energy with it = 0.2208 eV
relaxation energy R = 0.50 eV
  critical depth with it = 1.8658 eV
  binding energy with it = 0.4723 eV
  site deepening q = 0.8276 eV
relative permittivity = 10.0
  Coulomb-tail binding, continuum = 0.0648 eV
applied field = 1.0 MV/cm
  barrier length = 20.04 angstrom
  tunnelling exponent, parabolic = 4.229
  tunnelling exponent, lattice = 4.188
temperature = 300 K
  thermal energy kT = 0.02585 eV
  half-filling electron density = 1.773e+15 cm^-3
all assertions hold
```
